# Leakage through one oxide trap: best position and tunnelling exponent: verification in Python

```python
"""Two-step leakage through one trap in a flat barrier.

Result under test: hops a = nu exp(-2 kappa x) and
b = nu exp(-2 kappa (d-x)) in sequence give the rate
k(x) = nu exp(-kappa d) / (2 cosh(2 kappa (x-d/2))),
largest at x = d/2, where k = (nu/2) exp(-kappa d);
direct tunnelling has k = nu exp(-2 kappa d).
x: trap depth, d: oxide thickness, nu: common prefactor,
kappa: decay constant of the wave function in the barrier.
Lengths in nm, energies in eV, rates in 1/s, unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


# ---------- wave mechanics, units hbar = m = 1 ----------
def inverse_transmission(energy, height, thick, pos, strength):
    """1/T for a barrier holding a delta well at pos."""
    k = np.sqrt(2 * energy)
    q = np.sqrt(2 * (height - energy))
    psi = np.ones_like(k) + 0j
    slope = 1j * k * psi

    def back(psi, slope, length):
        c, s = np.cosh(q * length), np.sinh(q * length)
        return c * psi - s * slope / q, c * slope - q * s * psi

    psi, slope = back(psi, slope, thick - pos)
    slope = slope + 2 * strength * psi
    psi, slope = back(psi, slope, pos)
    return np.abs((psi + slope / (1j * k)) / 2) ** 2


E0, V0 = 0.4, 1.0
k0, q0 = np.sqrt(2 * E0), np.sqrt(2 * (V0 - E0))
# outgoing flux of the bound state sqrt(q) exp(-q|x|)
nu_wave = k0 * q0 * 4 * q0**2 / (q0**2 + k0**2)


def wave_current(thick, pos):
    """Integral of T dE/(2 pi) across the trap resonance."""
    def inv(e):
        return inverse_transmission(e, V0, thick, pos, q0)
    centre = minimize_scalar(
        lambda e: float(inv(np.float64(e))),
        bounds=(E0 - 0.01, E0 + 0.01), method="bounded",
        options={"xatol": 1e-12}).x
    scale = nu_wave * (np.exp(-2 * q0 * pos)
                       + np.exp(-2 * q0 * (thick - pos))) / 2
    edge = np.arctan(0.05 / scale)
    theta = np.linspace(-edge, edge, 8001)
    energy = centre + scale * np.tan(theta)
    integrand = scale / np.cos(theta)**2 / inv(energy)
    return trapezoid(integrand, theta) / (2 * np.pi)


positions = np.linspace(4.5, 7.5, 13)
currents = np.array([wave_current(12.0, p) for p in positions])
hop_a = nu_wave * np.exp(-2 * q0 * positions)
hop_b = nu_wave * np.exp(-2 * q0 * (12.0 - positions))
wave_error = np.max(np.abs(
    currents / (hop_a * hop_b / (hop_a + hop_b)) - 1))
wave_best = positions[np.argmax(currents)]
# tolerance: resonance tails cut off and finite level shift
assert wave_error < 5e-3
assert abs(wave_best - 6.0) < 1e-12
slope_two = -np.log(wave_current(12.0, 6.0)
                    / wave_current(10.0, 5.0)) / 2
direct_inv = [inverse_transmission(np.float64(E0), V0, t, t / 2, 0.0)
              for t in (10.0, 12.0)]
slope_dir = np.log(direct_inv[1] / direct_inv[0]) / 2
assert abs(slope_two / q0 - 1) < 3e-3
assert abs(slope_dir / (2 * q0) - 1) < 1e-3


# ---------- oxide example ----------
phi, mass, d, nu, temp = 2.5, 0.5, 5.0, 1e13, 358.0
kT = const.k * temp / const.e


def decay(barrier, m_rel):
    return np.sqrt(2 * m_rel * const.m_e * barrier * const.e) \
        / const.hbar * 1e-9


kappa = decay(phi, mass)


def hops(x, nu1=nu, nu2=nu):
    return (nu1 * np.exp(-2 * kappa * x),
            nu2 * np.exp(-2 * kappa * (d - x)))


def trap_balance(a, b):
    """Steady filling and flux, storage full, receiver empty."""
    empty, filled = np.linalg.solve([[-a, b], [1, 1]], [0, 1])
    return filled, b * filled


def mean_time(a, b, back=0.0):
    """Mean escape time of one electron from its rate matrix."""
    matrix = np.array([[-a, back], [a, -(back + b)]])
    return -np.sum(np.linalg.solve(matrix, [1.0, 0.0]))


def k_formula(x, thick=d, kap=kappa):
    return nu * np.exp(-kap * thick) \
        / (2 * np.cosh(2 * kap * (x - thick / 2)))


def best_position(time_of_x):
    return minimize_scalar(lambda x: np.log(time_of_x(x)),
                           bounds=(1.5, 3.5), method="bounded",
                           options={"xatol": 1e-10}).x


for x in np.linspace(0.5, 4.5, 17):
    a, b = hops(x)
    assert abs(trap_balance(a, b)[1] / k_formula(x) - 1) < 1e-9
    assert abs(mean_time(a, b) * k_formula(x) - 1) < 1e-9
x_best = best_position(lambda x: mean_time(*hops(x)))
k_two = 1 / mean_time(*hops(x_best))
k_dir = nu * np.exp(-2 * kappa * d)
assert abs(x_best - d / 2) < 1e-5
assert abs(k_two / (nu / 2 * np.exp(-kappa * d)) - 1) < 1e-8
k_edge = 1 / mean_time(*hops(0.0))
assert abs(k_edge / k_dir - 1) < 1e-8
half = brentq(lambda u: 1 / mean_time(*hops(d / 2 + u))
              - k_two / 2, 0, 1)
width = 2 * half
assert abs(width - np.arccosh(2) / kappa) < 1e-7

# thickness that keeps the electron for ten years
ten_years = 10 * const.Julian_year


def thickness_two(factor=1.0):
    def miss(t):
        hop = factor * nu * np.exp(-kappa * t)
        return np.log(mean_time(hop, hop) / ten_years)
    return brentq(miss, 1, 15)


d_two = thickness_two()
d_dir = brentq(lambda t: np.log(nu * ten_years) - 2 * kappa * t, 1, 15)
assert abs(d_two - np.log(nu * ten_years / 2) / kappa) < 1e-8
assert nu * np.exp(-2 * kappa * d_dir) * ten_years - 1 < 1e-8

# return hop to the emptied storage site
x_back = best_position(
    lambda x: mean_time(*hops(x), back=hops(x)[0]))
a, b = hops(x_back)
t_back = mean_time(a, b, back=a)
assert abs(t_back / (1 / a + 2 / b) - 1) < 1e-9
assert abs(x_back - d / 2 - np.log(2) / (4 * kappa)) < 1e-5
assert abs(t_back * k_two - np.sqrt(2)) < 1e-7

# lattice relaxation: two equal parabolas, levels aligned
relax = 1.0
q_cross = brentq(lambda q: relax * q**2 - relax * (q - 1)**2, 0, 1)
activation = relax * q_cross**2
assert abs(activation - relax / 4) < 1e-10
slow = np.exp(-activation / kT)
x_slow = best_position(lambda x: mean_time(*hops(x, nu1=slow * nu)))
k_slow = 1 / mean_time(*hops(x_slow, nu1=slow * nu))
assert abs(x_slow - d / 2 - np.log(slow) / (4 * kappa)) < 1e-5
assert abs(k_slow / k_two / np.sqrt(slow) - 1) < 1e-7
d_relaxed = thickness_two(slow)

# retention field: barrier falls linearly toward the receiver
field = 1.0                       # MV/cm
drop = field * 0.1 * d            # 1 MV/cm = 0.1 V/nm


def action(x1, x2):
    return 2 * quad(lambda x: decay(phi - drop * x / d, mass),
                    x1, x2, epsabs=1e-11, epsrel=1e-11)[0]


def field_hops(x):
    return nu * np.exp(-action(0, x)), nu * np.exp(-action(x, d))


x_field = best_position(lambda x: mean_time(*field_hops(x)))
k_field = 1 / mean_time(*field_hops(x_field))
s_total = action(0, d)
assert abs(action(0, x_field) / s_total - 0.5) < 1e-5
assert abs(k_field / (nu / 2 * np.exp(-s_total / 2)) - 1) < 1e-7

# further neglected effects
light_mass = 0.4
k_light = k_formula(d / 2, kap=decay(phi, light_mass))
mismatch = 0.1
offset = 1.0
a_side = nu * np.exp(-2 * kappa * np.hypot(d / 2, offset))
k_side = 1 / mean_time(a_side, hops(d / 2)[1])
trap_density = 1e18               # per cm3
share = trap_density * 1e-21 * np.pi * offset**2 * width
k_over = nu * np.exp(-phi / kT)
edge_barrier = 3.1
occupied = np.exp(-(edge_barrier - phi) / kT)
breakdown = 10.0

print("Wave test (hbar = m = 1), thickness 12, kappa:", f"{q0:.4f}")
print(f"Wave test: best trap position = {wave_best:.2f}")
print(f"Wave test: largest relative error = {wave_error:.1e}")
print(f"Wave test: two-step slope / kappa = {slope_two/q0:.4f}")
print(f"Wave test: direct slope / kappa = {slope_dir/q0:.4f}")
print(f"Barrier = {phi} eV, mass = {mass} m_e, d = {d} nm")
print(f"Prefactor = {nu:.0e} 1/s, temperature = {temp:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"kappa = {kappa:.4f} 1/nm")
print(f"Direct exponent 2 kappa d = {2*kappa*d:.3f}")
print(f"Two-step exponent kappa d = {kappa*d:.3f}")
for x in (0.5, 1.5, 2.0, 2.5, 3.0, 3.5, 4.5):
    a, b = hops(x)
    fill, flux = trap_balance(a, b)
    print(f"x = {x} nm: a = {a:.3e}, b = {b:.3e}, "
          f"k = {flux:.3e} 1/s, filling = {fill:.3e}")
print(f"Best position = {x_best:.4f} nm")
print(f"Half-maximum full width = {width:.4f} nm")
print(f"Two-step: rate {k_two:.3e} 1/s, time {1/k_two:.3e} s")
print(f"Direct: rate {k_dir:.3e} 1/s, time {1/k_dir:.3e} s")
print(f"Direct time = {1/k_dir/const.Julian_year:.3e} years")
print(f"Two-step rate / direct rate = {k_two/k_dir:.3e}")
print(f"Full log ratio ln(nu/k_two)/ln(nu/k_dir) = "
      f"{np.log(nu/k_two)/np.log(nu/k_dir):.4f}")
print(f"Ten years = {ten_years:.4e} s")
print(f"Ten-year thickness, direct = {d_dir:.3f} nm")
print(f"Ten-year thickness, two-step = {d_two:.3f} nm")
print(f"Return hop: best position = {x_back:.4f} nm")
print(f"Return hop: rate factor = {1/(t_back*k_two):.4f}")
print(f"Relaxation energy = {relax} eV, activation = "
      f"{activation:.3f} eV")
print(f"Relaxation, both hops: rate factor = {slow:.3e}")
print(f"Relaxation, both hops: ten-year d = {d_relaxed:.3f} nm")
print(f"Relaxation, first hop only: best x = {x_slow:.4f} nm")
print(f"Relaxation, first hop only: factor = {k_slow/k_two:.3e}")
print(f"Field = {field} MV/cm, drop across oxide = {drop:.2f} eV")
print(f"Field / rough breakdown field = {field/breakdown:.2f}")
print(f"Field: full direct exponent = {s_total:.3f}")
print(f"Field: best position = {x_field:.4f} nm")
print(f"Field: rate factor = {k_field/k_two:.3f}")
print(f"Mass {light_mass} m_e: rate factor = {k_light/k_two:.2f}")
print(f"Level {mismatch} eV too high: thermal factor = "
      f"{np.exp(-mismatch/kT):.4f}")
print(f"Lateral offset {offset} nm: rate factor = {k_side/k_two:.4f}")
print(f"Trap density = {trap_density:.0e} 1/cm3")
print(f"Mean number of well-placed traps per electron = {share:.2e}")
print(f"Thermal emission over barrier = {k_over:.2e} 1/s")
print(f"Barrier from receiving band edge = {edge_barrier} eV")
print(f"Bound on receiving-state occupation = {occupied:.2e}")
print("success")
```

It prints:

```
Wave test (hbar = m = 1), thickness 12, kappa: 1.0954
Wave test: best trap position = 6.00
Wave test: largest relative error = 4.8e-04
Wave test: two-step slope / kappa = 0.9998
Wave test: direct slope / kappa = 2.0000
Barrier = 2.5 eV, mass = 0.5 m_e, d = 5.0 nm
Prefactor = 1e+13 1/s, temperature = 358 K
kT = 0.03085 eV
kappa = 5.7279 1/nm
Direct exponent 2 kappa d = 57.279
Two-step exponent kappa d = 28.639
x = 0.5 nm: a = 3.254e+10, b = 4.090e-10, k = 4.090e-10 1/s, filling = 1.000e+00
x = 1.5 nm: a = 3.445e+05, b = 3.863e-05, k = 3.863e-05 1/s, filling = 1.000e+00
x = 2.0 nm: a = 1.121e+03, b = 1.187e-02, k = 1.187e-02 1/s, filling = 1.000e+00
x = 2.5 nm: a = 3.648e+00, b = 3.648e+00, k = 1.824e+00 1/s, filling = 5.000e-01
x = 3.0 nm: a = 1.187e-02, b = 1.121e+03, k = 1.187e-02 1/s, filling = 1.059e-05
x = 3.5 nm: a = 3.863e-05, b = 3.445e+05, k = 3.863e-05 1/s, filling = 1.121e-10
x = 4.5 nm: a = 4.090e-10, b = 3.254e+10, k = 4.090e-10 1/s, filling = 1.257e-20
Best position = 2.5000 nm
Half-maximum full width = 0.2299 nm
Two-step: rate 1.824e+00 1/s, time 5.482e-01 s
Direct: rate 1.331e-12 1/s, time 7.514e+11 s
Direct time = 2.381e+04 years
Two-step rate / direct rate = 1.371e+12
Full log ratio ln(nu/k_two)/ln(nu/k_dir) = 0.5121
Ten years = 3.1558e+08 s
Ten-year thickness, direct = 4.321 nm
Ten-year thickness, two-step = 8.522 nm
Return hop: best position = 2.5303 nm
Return hop: rate factor = 0.7071
Relaxation energy = 1.0 eV, activation = 0.250 eV
Relaxation, both hops: rate factor = 3.024e-04
Relaxation, both hops: ten-year d = 7.107 nm
Relaxation, first hop only: best x = 2.1463 nm
Relaxation, first hop only: factor = 1.739e-02
Field = 1.0 MV/cm, drop across oxide = 0.50 eV
Field / rough breakdown field = 0.10
Field: full direct exponent = 54.311
Field: best position = 2.4306 nm
Field: rate factor = 4.409
Mass 0.4 m_e: rate factor = 20.56
Level 0.1 eV too high: thermal factor = 0.0391
Lateral offset 1.0 nm: rate factor = 0.1984
Trap density = 1e+18 1/cm3
Mean number of well-placed traps per electron = 7.22e-04
Thermal emission over barrier = 6.40e-23 1/s
Barrier from receiving band edge = 3.1 eV
Bound on receiving-state occupation = 3.58e-09
success
```
